# Ten-year field of a low-k dielectric under two breakdown laws

## The problem

A low-k dielectric between two metal lines is held at a constant field of $E_1 = 6$ MV/cm. Its median time to breakdown is $t_1 = 1000$ s. The part must work for $t_2 =$ ten years, so the operating field has to be lower. Two laws are proposed for the way the median life $t$ depends on the field $E$:

- a linear law, $t \propto e^{-\gamma E}$, with $\gamma = 4$ cm/MV;
- a power law, $t \propto E^{-n}$, with $n = 24$.

What is the highest field that each law permits for a median life of ten years?

The constant $\gamma$ stands in a natural exponential, so it is not a number of decades per MV/cm. A year is 365.25 days. Temperature, dielectric area and line spacing are the same in test and in operation, and each law is assumed to hold over the whole range from the test field down to the operating field.

## A tempting solution

What matters in an accelerated test is how fast the life grows when the field is lowered. Define the local acceleration

$$a(E) = -\frac{d\ln t}{dE}.$$

For the linear law, $\ln t = \text{const} - \gamma E$, so $a = \gamma = 4$ cm/MV. For the power law, $\ln t = \text{const} - n\ln E$, so $a = n/E$, which at the test field is $24/6 = 4$ cm/MV.

The two laws agree in life and in acceleration at 6 MV/cm, so they seem to be two ways of writing the same behaviour. The life has to grow by the factor $t_2/t_1$, whose logarithm is

$$L = \ln\frac{t_2}{t_1} = \ln\frac{3.1558\times10^{8}\ \text{s}}{1000\ \text{s}} = 12.66 .$$

At 4 cm/MV this takes a field reduction of $12.66/4 = 3.17$ MV/cm. Both laws would then permit $6 - 3.17 = 2.83$ MV/cm.

## Where it fails

The value 4 cm/MV belongs to the power law at 6 MV/cm and nowhere else. Its acceleration $n/E$ rises as the field falls, and the tempting solution kept it fixed over a reduction of more than half the test field. In effect it replaced the power law by its tangent at $E_1$.

To see what was dropped, write $E = E_1(1-u)$, where $u$ is the fractional reduction of the field. The power law gives

$$\ln\frac{t}{t_1} = n\ln\frac{E_1}{E} = -n\ln(1-u) = n\left(u + \frac{u^2}{2} + \frac{u^3}{3} + \dots\right).$$

The tangent keeps the first term. For $u \ll 1$ the relative error in $\ln(t/t_1)$ is small, about $u/2$. The life itself is accurate only while $nu^2/2 \ll 1$, and at $u = 0.1$ the power-law life is already 14 % longer than the tangent gives. Here $u = 3.17/6 = 0.53$. All the dropped terms are positive, so the power law predicts a longer life at 2.83 MV/cm than the ten years aimed at. Its prediction there is

$$t = t_1\left(\frac{E_1}{E}\right)^{n} = 1000\ \text{s}\times\left(\frac{6}{2.834}\right)^{24} = 6.6\times10^{10}\ \text{s},$$

or about 2080 years. The field of 2.83 MV/cm is therefore the right answer for the linear law, whose acceleration really is constant, and the wrong one for the power law.

## The right solution

**Linear law.** Write the law at both fields and divide, so that the unknown prefactor cancels:

$$\frac{t_2}{t_1} = \frac{e^{-\gamma E}}{e^{-\gamma E_1}} = e^{\gamma(E_1 - E)} .$$

Taking the logarithm gives $L = \gamma(E_1 - E)$, and hence

$$E_{\text{lin}} = E_1 - \frac{L}{\gamma} = 6 - 3.17 = 2.83\ \text{MV/cm}.$$

**Power law.** The same division gives

$$\frac{t_2}{t_1} = \frac{E^{-n}}{E_1^{-n}} = \left(\frac{E_1}{E}\right)^{n}.$$

The logarithm is $L = n\ln(E_1/E)$, so $\ln(E/E_1) = -L/n$ and

$$E_{\text{pow}} = E_1\,e^{-L/n} = 6\times e^{-0.5276} = 6\times 0.5900 = 3.54\ \text{MV/cm}.$$

In both laws the life falls steadily as the field rises, so these are upper limits and every lower field is permitted too. To two figures, ten-year operation permits 2.8 MV/cm under the linear law and 3.5 MV/cm under the power law. Integrating each local acceleration numerically downward from 6 MV/cm, until $\ln t$ has grown by $L$, gives the same 2.834 and 3.540 MV/cm.

## Why the power law permits more

Below $E_1$ the power law has $n/E > n/E_1 = \gamma$. Each step down in field buys more life than under the linear law, and the required $L$ is reached sooner. At 3.54 MV/cm the acceleration has grown from 4 to 6.8 cm/MV.

The same follows from the formulas. Let $x = L/(\gamma E_1)$. Because $\gamma E_1 = n$ here, $x$ is also $L/n = 0.5276$, and

$$\frac{E_{\text{lin}}}{E_1} = 1 - x, \qquad \frac{E_{\text{pow}}}{E_1} = e^{-x}.$$

The difference $f(x) = e^{-x} - 1 + x$ vanishes at $x = 0$ and has the derivative $1 - e^{-x}$, which is positive for $x > 0$. So $f(x) > 0$ for every $x > 0$: with matched slopes, the power law permits the higher field for any target life longer than the test.

For small $x$ the difference is $f \approx x^2/2$. It is of second order, which is why the two laws can hardly be told apart close to the test field. At 5 MV/cm the linear law predicts $5.46\times10^4$ s and the power law $7.95\times10^4$ s, a ratio of only 1.46.

The opposite limit is a very demanding target. The linear law gives a finite life even at zero field, $t_1e^{\gamma E_1} = 1000\ \text{s}\times e^{24} = 2.6\times10^{13}$ s. If $L > \gamma E_1$, it permits no field at all. This is a property of the pure exponential taken down to zero field. A net rate proportional to $\sinh(\gamma E)$ agrees with it for $\gamma E \gg 1$ but vanishes at zero field, so it always permits some small field. The power law gives a life that grows without bound as $E \to 0$, so it has a positive solution for every target.

## Two further laws with the same slope

Two other field laws in use can be matched to the same life and slope at $E_1$.

For the square-root law, $t \propto e^{-\beta\sqrt{E}}$, the acceleration is $\beta/(2\sqrt{E})$. Setting it equal to $\gamma$ at $E_1$ gives $\beta = 2\gamma\sqrt{E_1}$. The required gain is then

$$L = \beta\left(\sqrt{E_1} - \sqrt{E}\right) = 2\gamma E_1\left(1 - \sqrt{E/E_1}\right).$$

Dividing by $2\gamma E_1$ gives $\sqrt{E/E_1} = 1 - x/2$, valid for $x \le 2$, and so

$$E = E_1\left(1 - \frac{x}{2}\right)^2 = 3.25\ \text{MV/cm}.$$

For the reciprocal law, $t \propto e^{G/E}$, the acceleration is $G/E^2$, and matching gives $G = \gamma E_1^2$. Then

$$L = G\left(\frac{1}{E} - \frac{1}{E_1}\right) = \gamma E_1\left(\frac{E_1}{E} - 1\right), \qquad E = \frac{E_1}{1+x} = 3.93\ \text{MV/cm}.$$

All four accelerations have the form $\gamma(E/E_1)^{p-1}$, with $p = 1$ for the linear law, $1/2$ for the square-root law, $0$ for the power law and $-1$ for the reciprocal law. Below $E_1$ a smaller $p$ means a larger acceleration, hence a smaller field reduction. This explains the order 2.83, 3.25, 3.54, 3.93 MV/cm.

## What a wrong choice costs

Suppose the part is run at the 3.54 MV/cm that the power law permits, but the linear law is the true one. The median life is then

$$t = t_1e^{\gamma(E_1 - E_{\text{pow}})} = 1.9\times10^{7}\ \text{s} = 0.59\ \text{years},$$

about seven months instead of ten years. The opposite mistake gives the 2080 years found above: the part is safe, but 0.71 MV/cm of permitted field is given away. Among these four matched laws the linear one is the cautious choice.

The fitted constants matter as well. With the test point held fixed, changing $\gamma$ from 3.5 to 4.5 cm/MV moves the linear answer from 2.38 to 3.19 MV/cm. Changing $n$ from 21 to 27 moves the power-law answer from 3.28 to 3.75 MV/cm.

## From the median test structure to a product

The exercise compares median with median at equal area. A product has more dielectric and must fail far less often. Let the fraction of test structures surviving to time $t$ be $e^{-(t/\eta)^{b}}$, a Weibull law with scale $\eta$ and shape $b$. The median follows from $e^{-(t/\eta)^b} = 1/2$ and is $\eta(\ln 2)^{1/b}$.

A product with $A$ times the area survives only if all $A$ independent parts survive, so its surviving fraction is $e^{-A(t/\eta)^b}$. Setting this equal to $1 - F$, where $F$ is the allowed failed fraction, gives $t = \eta\,[-\ln(1-F)/A]^{1/b}$. The life is therefore shorter than the test median by the factor

$$R = \left[\frac{A\ln 2}{-\ln(1-F)}\right]^{1/b}.$$

With $b = 1.5$, $A = 100$ and $F = 10^{-4}$ (100 ppm), $R = 7.8\times10^{3}$ and $\ln R = 8.97$. The median life must exceed ten years by this factor, so $L$ is replaced by $L + \ln R = 21.63$. The permitted fields become

$$6 - \frac{21.63}{4} = 0.59\ \text{MV/cm}, \qquad 6\,e^{-21.63/24} = 2.44\ \text{MV/cm}.$$

The larger $L$ has widened the gap between the laws from a factor of 1.2 to a factor of 4.

This step assumes that the shape $b$ found at the test field also holds at the operating field and governs the area scaling. That fails when part of the spread comes from gap variation between dies. Such variation does not scale with area, and under the linear law its effect on $\ln t$, proportional to $\gamma E$, shrinks as the field falls. For example, an intrinsic shape of 2 with a Gaussian gap spread of 2.35 % gives the same standard deviation of $\ln t$ at 6 MV/cm as $b = 1.5$, but limits of 1.16 and 2.64 MV/cm. The mixture is not itself a Weibull law, and a maximum-likelihood Weibull fit to it returns a shape near 1.3. In such a case a separate allowance for a narrow gap partly counts the same effect twice.

## Beside a real dielectric

The parameters are assumed round values meant to suggest a SiCOH low-k film between copper lines, not a fit to measured data. With damage summed over a ramp of 0.1 MV/cm per second they imply a median breakdown field of about 7.5 MV/cm under the linear law and 7.6 MV/cm under the power law, and a film that breaks down lower needs other inputs. At an assumed spacing of 30 nm, and with 1 MV/cm equal to 0.1 V/nm, the test voltage is 18 V and the median limits are 8.5 V and 10.6 V. A 1 V supply gives 0.33 MV/cm, well below both median limits. Of the real effects sized here, the statistics just treated move the limits most. Two others are smaller. If the test runs at 125 °C and the part at 105 °C, an activation energy of 0.5 eV, taken as independent of field, lengthens the life 2.2 times and raises the median limits to 3.03 and 3.66 MV/cm. If the gap in the part, but not in the test structure, is 10 % narrower than drawn, the true field in the part is higher than the nominal one, and the nominal limits fall to 2.55 and 3.19 MV/cm. All three effects together leave 0.71 MV/cm under the linear law and 2.26 MV/cm under the power law. The linear figure lies above the 0.59 MV/cm for statistics alone because the gain from the cooler operation outweighs a 10 % loss on so small a field. These corrections rest on the rough inputs stated, and the linear figures are sensitive to them. With statistics alone, $A = 1000$ lowers the linear limit to 0.21 MV/cm and $b = 1.3$ lowers it to 0.25 MV/cm, both below the field of a 1 V supply, and with $b = 1$ the linear law permits no field; the power-law limit stays between 2.0 and 2.3 MV/cm in these cases. These linear figures lie at $\gamma E \lesssim 1$, where the form of the law matters: a rate proportional to $\sinh(\gamma E)$ gives 0.25, 0.28 and 0.015 MV/cm instead, still below the field of a 1 V supply. A field-independent activation energy is also a simplification. In the thermochemical form of the linear law $\gamma \propto 1/T$ and the activation energy rises as the field falls; with 0.5 eV at the test field, the linear limits become 3.18 instead of 3.03 MV/cm and 0.94 instead of 0.71 MV/cm. The corrections show that 2.8 and 3.5 MV/cm are limits for the median test structure and not design limits for a product.

## Values computed for the example and the checks

```
test field: 6.0 MV/cm; test life: 1000 s
gamma: 4.0 cm/MV; exponent n: 24
ten years: 3.1558e+08 s
life ratio t2/t1: 3.1558e+05
L = ln(t2/t1): 12.6622
L/gamma: 3.1655 MV/cm
L/n = x: 0.5276; exp(-L/n): 0.5900
permitted field: linear 2.834, power 3.540 MV/cm
permitted field by integration: linear 2.834, power 3.540 MV/cm
difference of permitted fields: 0.706 MV/cm
power-law slope at test field: 4.0000 cm/MV
power-law slope at its permitted field: 6.78 cm/MV
matched square-root law, permitted: 3.252 MV/cm
matched reciprocal law, permitted: 3.928 MV/cm
linear-law life at zero field: 2.649e+13 s
linear-law life at power-law field: 1.876e+07 s = 0.594 years
power-law life at linear-law field: 6.551e+10 s = 2076 years
life at 5.0 MV/cm: linear 5.460e+04 s, power 7.950e+04 s, ratio 1.456
spacing: 30 nm
permitted voltage: linear 8.503, power 10.620 V
test voltage: 18.0 V
field of a 1 V supply: 0.333 MV/cm
Weibull shape: 1.5; area ratio: 100; failed fraction: 100 ppm
life reduction factor: 7.8319e+03; its ln: 8.966
field with statistics: linear 0.593, power 2.437 MV/cm
activation energy: 0.5 eV; test 398.15 K; use 378.15 K
Arrhenius life factor: 2.161; its ln: 0.771
field with temperature: linear 3.027, power 3.656 MV/cm
gap narrowing: 10 percent
field with narrow gap: linear 2.551, power 3.186 MV/cm
field with all three: linear 0.707, power 2.264 MV/cm
linear field for gamma 3.5 and 4.5 cm/MV: 2.382 and 3.186 MV/cm
power field for n 21 and 27: 3.283 and 3.754 MV/cm
```
